## Transient negative capacitance in a resistor–ferroelectric circuit

A voltage step charges a ferroelectric capacitor through a resistor. While the polarisation reverses, the voltage across the ferroelectric can fall although its charge is still rising. The derivation below finds when this happens, how deep the fall is and how long it lasts.

### Premises and conventions

A ferroelectric film of thickness $l$ and electrode area $A$ is in series with an ohmic resistor $R$ and an ideal voltage source. The following premises hold throughout.

1. The state of the film is uniform and is described by one variable $P$, the free charge per area on the positive electrode. This is the normal component of the electric displacement. At zero field it equals the polarisation. There is no leakage and no parallel capacitance, so the charge is $Q=AP$ and the current is $i=A\,dP/dt$.
2. At fixed temperature and strain the free energy per volume is
$$f(P)=-\tfrac12|\alpha|P^2+\tfrac14\beta P^4,\qquad \alpha<0,\quad \beta>0. \tag{1}$$
3. The variable $P$ relaxes by the Landau–Khalatnikov law with a constant damping coefficient $\rho>0$:
$$\rho\,\frac{dP}{dt}=-\frac{\partial}{\partial P}\left[f(P)-EP\right]=E-f'(P). \tag{2}$$
4. The field is $E=V_F/l$, where $V_F$ is the voltage across the film. A positive $V_F$ drives $P$ upwards.
5. For $t<0$ the source is at zero voltage and the film rests in the minimum of $f$ at $P=-P_0$. From $t=0$ on, the source supplies a constant voltage $V>0$.

Setting $f'(P)=-|\alpha|P+\beta P^3$ to zero gives $P_0=\sqrt{|\alpha|/\beta}$.

### The turning points of the static curve

The second derivative of (1) is
$$f''(P)=-|\alpha|+3\beta P^2 .$$
It is negative exactly when $|P|<P_1$, with
$$P_1=\sqrt{\frac{|\alpha|}{3\beta}}=\frac{P_0}{\sqrt3}. \tag{3}$$
Thus $f'$ has a local maximum at $-P_1$ and a local minimum at $+P_1$. Since $\beta P_1^2=|\alpha|/3$, its value at the maximum is
$$E_c=f'(-P_1)=|\alpha|P_1-\tfrac13|\alpha|P_1=\tfrac23|\alpha|P_1, \tag{4}$$
and its value at the minimum is $-E_c$, because $f'$ is odd. Define the coercive voltage of the model as $V_c=lE_c$.

With the scaled variable $p=P/P_1$, the static voltage becomes
$$l f'(P)=l|\alpha|P_1\left(-p+\tfrac13p^3\right)=V_c\,g(p),\qquad g(p)=\tfrac12(p^3-3p). \tag{5}$$
The initial state is $p=-\sqrt3$, where $g=0$. The turning points are $p=\mp1$, where $g=\pm1$.

### The equation of motion

Kirchhoff's voltage law gives
$$V=Ri+V_F=AR\frac{dP}{dt}+V_F. \tag{6}$$
Multiplying (2) by $l$ gives the film voltage:
$$V_F=l f'(P)+\rho l\frac{dP}{dt}. \tag{7}$$
Inserting (7) in (6) and collecting the rate terms yields
$$(AR+\rho l)\frac{dP}{dt}=V-l f'(P). \tag{8}$$

Equation (7) also has a circuit reading. Since $dP/dt=i/A$, the damping term is the voltage across an internal resistance
$$R_i=\frac{\rho l}{A}, \tag{9}$$
in series with a nonlinear capacitor whose voltage is $l f'(P)$. The terminals of the film enclose both elements.

### When the polarisation passes through the unstable region

The polarisation is continuous at $t=0$, because (8) gives a finite rate. It therefore starts from $p=-\sqrt3$, and its direction of motion is the sign of $V-V_c g(p)$.

*Case $V<V_c$.* As $p$ increases from $-\sqrt3$ to $-1$, $g$ increases continuously from 0 to 1. It reaches $V/V_c$ before $p=-1$. There the rate vanishes, and the polarisation approaches this rest point without entering $|P|<P_1$.

*Case $V=V_c$.* The rest point is $p=-1$ itself, which is approached but not crossed.

*Case $V>V_c$.* For $p\le1$ in the range traversed, $g(p)\le1<V/V_c$, so the rate is positive. For $p>1$ the function $g$ increases without bound, and the rate stays positive until $g(p)=V/V_c$. Call this final value $c$. To find it, put $c=2\cosh\theta$ with $\theta>0$. The identity $4\cosh^3\theta-3\cosh\theta=\cosh3\theta$ gives $g(c)=\cosh3\theta$, and hence
$$c=2\cosh\left[\tfrac13\operatorname{arcosh}\frac{V}{V_c}\right]>2. \tag{10}$$

A step with $V>V_c$ thus drives $P$ monotonically through the whole interval $-P_1<P<P_1$. This condition is assumed from here on.

### The film voltage as a function of charge

Solve (8) for the rate and insert it in (7):
$$V_F=l f'(P)+\frac{\rho l}{AR+\rho l}\left[V-l f'(P)\right].$$
Define the divider ratio
$$\kappa=\frac{AR}{AR+\rho l}=\frac{R}{R+R_i},\qquad 0<\kappa<1. \tag{11}$$
Then $\rho l/(AR+\rho l)=1-\kappa$, and
$$V_F(P)=\kappa\,l f'(P)+(1-\kappa)V. \tag{12}$$
The film voltage is a weighted mean of the static voltage and the source voltage. Differentiating at constant $V$ gives
$$\boxed{\frac{dV_F}{dP}=\kappa\,l f''(P)=\frac{AR\,l\,f''(P)}{AR+\rho l}} \tag{13}$$

The prefactor is positive, so the slope has the sign of $f''$. It is negative for $|P|<P_1$. The time derivative is $dV_F/dt=(dV_F/dP)(dP/dt)$ with $dP/dt>0$, so in this interval the voltage falls in time while the charge rises.

The differential capacitance seen along the transient is
$$C_d=\frac{dQ}{dV_F}=\frac{A}{\kappa\,l f''(P)}=\left(1+\frac{\rho l}{AR}\right)\frac{A}{l f''(P)}. \tag{14}$$
At $P=0$ it equals $-A/(\kappa l|\alpha|)$. Damping leaves its sign unchanged and increases its magnitude by the factor $1/\kappa$ over the static value $-A/(l|\alpha|)$.

### Depth of the dip

By (12), the voltage passes through these values in order:

- just after the step, at $P=-P_0$: $V_F=(1-\kappa)V$;
- at the local maximum, $P=-P_1$: $V_F=(1-\kappa)V+\kappa V_c$;
- at the local minimum, $P=+P_1$: $V_F=(1-\kappa)V-\kappa V_c$;
- in the final approach to rest, $P\to cP_1$: $V_F\to V$.

The drop from maximum to minimum is therefore
$$\boxed{\Delta V=2\kappa V_c=\frac{4}{3}\,\frac{AR}{AR+\rho l}\;l|\alpha|\sqrt{\frac{|\alpha|}{3\beta}}} \tag{15}$$
It does not depend on the applied voltage, provided $V>V_c$.

Two limits follow at fixed $V$, $l$, $\alpha$ and $\beta$. If $\rho l/(AR)\to\infty$, then $\kappa\to0$, the dip vanishes and $V_F\to V$ at every $P$. If $\rho l/(AR)\to0$, then $\kappa\to1$, the dip tends to $2V_c$ and $V_F(P)$ tends to the static curve $l f'(P)$.

The current gives the same information. From (6), $i=(V-V_F)/R$, so $V_F$ falls precisely while the current grows. Equation (8), divided by $A$ on the resistance side, reads $i=[V-l f'(P)]/(R+R_i)$. During the dip the current therefore rises from
$$i_-=\frac{V-V_c}{R+R_i}\quad\text{to}\quad i_+=\frac{V+V_c}{R+R_i}. \tag{16}$$

### Duration of the dip

Separating variables in (8) and using (5), the time spent between $p_a$ and $p_b$ is
$$t_{ab}=T\int_{p_a}^{p_b}\frac{dp}{V/V_c-g(p)},\qquad T=\frac{(AR+\rho l)P_1}{V_c}=\frac{3(AR+\rho l)}{2l|\alpha|}. \tag{17}$$
The second form of $T$ follows from (4). For the dip the limits are $-1$ and $1$.

Because $g(c)=V/V_c$, the denominator factorises:
$$\frac{V}{V_c}-g(p)=\tfrac12\left(c^3-3c-p^3+3p\right)=\tfrac12(c-p)(p^2+cp+c^2-3).$$
Partial fractions then give
$$\frac{1}{V/V_c-g(p)}=\frac{2}{3(c^2-1)}\left[\frac{1}{c-p}+\frac{p+2c}{p^2+cp+c^2-3}\right].$$
To confirm this, put the bracket over a common denominator. Its numerator is
$$p^2+cp+c^2-3+(p+2c)(c-p)=3(c^2-1).$$

In the second fraction write $p+2c=(p+c/2)+3c/2$. The first part integrates to half the logarithm of the quadratic. For the second part, complete the square:
$$p^2+cp+c^2-3=\left(p+\tfrac c2\right)^2+\tfrac34(c^2-4),$$
where the last term is positive because $c>2$. This part gives an arctangent. At $p=\pm1$ the quadratic equals $(c\pm2)(c\mp1)$. Combining the logarithms, the duration of the dip is $\Delta t=TJ$ with
$$\begin{aligned}J=\frac{2}{3(c^2-1)}\Bigg\{&\frac12\ln\frac{(c+1)(c+2)}{(c-1)(c-2)}\\&+\frac{\sqrt3\,c}{\sqrt{c^2-4}}\left[\arctan\sqrt{\frac{c+2}{3(c-2)}}-\arctan\sqrt{\frac{c-2}{3(c+2)}}\right]\Bigg\}.\end{aligned} \tag{18}$$

At fixed $V/V_c$, $l$ and $\alpha$, $J$ is fixed and the duration is proportional to $AR+\rho l$. Increasing $R$ thus makes the dip both deeper, by (15), and longer, by (17).

### Numerical illustration: a hafnium–zirconium oxide capacitor

Consider a $\mathrm{Hf_{0.5}Zr_{0.5}O_2}$ capacitor of thickness 10 nm and area 2500 µm², driven by a pulse of height 3 V and length 2 µs. The film is represented by a uniform model with three assumed parameters: $P_0=$ 0.2 C/m², $E_c=$ 10⁸ V/m and $\rho=$ 100 Ω m. The results below belong to this model.

Equations (3) and (4) fix the Landau coefficients:
$$|\alpha|=\frac{3\sqrt3\,E_c}{2P_0},\qquad \beta=\frac{|\alpha|}{P_0^2}.$$
They give $|\alpha|=$ 1.30 × 10⁹ m/F and $\beta=$ 3.25 × 10¹⁰ V m⁵/C³. The turning points lie at $P_1=$ 0.115 C/m², and the coercive voltage is $V_c=$ 1.00 V. The pulse height exceeds $V_c$, so the polarisation crosses the unstable region.

The internal resistance (9) is $R_i=$ 400 Ω. Take first a series resistor $R=$ 2000 Ω. Then:

- The divider ratio is $\kappa=$ 0.833, and the film voltage jumps to 0.500 V at the step.
- It rises to a maximum of 1.33 V at $t=$ 0.222 µs.
- It then falls to −0.333 V at $t=$ 0.711 µs. The depth is $\Delta V=$ 1.67 V and the duration is $\Delta t=$ 0.489 µs.
- Meanwhile the current rises from 0.833 mA to 1.67 mA.
- The differential capacitance at $P=0$ is −231 pF.

The polarisation reaches $+P_0$ at $t=$ 0.850 µs, before the pulse ends. The film voltage at the minimum is negative although the source voltage is positive. By (12) this requires $(1-\kappa)V<\kappa V_c$, or equivalently $V/V_c<R/R_i$, which holds here.

Changing the resistor alone shows the effect of the divider ratio:

| $R$ (Ω) | $\kappa$ | maximum of $V_F$ (V) | minimum of $V_F$ (V) | $\Delta V$ (V) | $\Delta t$ (µs) |
|---|---|---|---|---|---|
| 2000 | 0.833 | 1.33 | −0.333 | 1.67 | 0.489 |
| 200 | 0.333 | 2.33 | 1.67 | 0.667 | 0.122 |
| 20 | 0.0476 | 2.90 | 2.81 | 0.0952 | 0.0856 |

In the last row $R$ is less than a tenth of $R_i$, and the dip is less than a tenth of that in the first row. The static curve $l f'(P)$ is the same in all three rows. The dip shrinks because a larger share of the difference between the source voltage and the static voltage drops inside the film, across $R_i$.